# Why frozen-out boron is ionised in a cold MOS depletion layer: test program

```python
"""Freeze-out and ionisation of boron in an equilibrium MOS depletion layer.

Result under test: with bulk ionised fraction f0 and u = q*psi/(k*T),
    f(u) = 1 / (1 + (1/f0 - 1)*exp(-u)),
    (L_D*du/dx)^2 = 2*[ln(1-f0+f0*exp(u)) - f0*(1-exp(-u))],
so the charge-equivalent width W = |Q|/(q*N_A) is mostly ionised,
although a long hole-poor tail with neutral acceptors lies beyond it.
psi: potential relative to neutral bulk; L_D^2 = eps*k*T/(q^2*N_A).
Lengths are in cm and densities in cm^-3 unless a name says otherwise.
Energies divided by q are in eV. Depth is measured from the Si surface.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammaln

q = const.e
temperature = 30.0
acceptors = 1e16
binding = 0.045
degeneracy = 4
hole_mass = 0.6
eps_r = 11.7
surface_psi = 0.80
oxide_nm = 10.0
eps = eps_r * const.epsilon_0 / 100
kT = const.k * temperature / q


def band_density(mass, temp):
    """Effective density of states of a parabolic band."""
    return 2e-6 * (2 * np.pi * mass * const.m_e * const.k * temp
                   / const.h**2)**1.5


def mass_action(mass, temp):
    return (band_density(mass, temp) / degeneracy
            * np.exp(-binding * q / (const.k * temp)))


def bulk_holes(mass=hole_mass, donors=0.0):
    """Neutrality: ionised acceptors = free holes + ionised donors."""
    n1 = mass_action(mass, temperature)
    b = donors + n1
    c = n1 * (acceptors - donors)
    return 2 * c / (b + np.sqrt(b*b + 4*c))


Nv = band_density(hole_mass, temperature)
p0 = bulk_holes()
f0 = p0 / acceptors
fermi_above_valence = kT * np.log(Nv / p0)
level_above_fermi = binding - fermi_above_valence
debye = np.sqrt(eps * kT / (q * acceptors))
us = surface_psi / kT


def ionised(u, start=f0):
    return 1 / (1 + (1/start - 1) * np.exp(-u))


def slope_formula(u):
    """L_D*du/dx from the first integral."""
    return np.sqrt(2 * (np.log(1 - f0 + f0*np.exp(u))
                        - f0 * (1 - np.exp(-u))))


# Test: free-hole density from the density of states and Fermi statistics.
prefactor = 1e-6 * (2*hole_mass*const.m_e*const.k*temperature
                    / const.hbar**2)**1.5 / (2*np.pi**2)
eta = fermi_above_valence / kT
integral = quad(lambda y: np.sqrt(y) / (1 + np.exp(y + eta)), 0, 60,
                epsabs=1e-14, epsrel=1e-9)[0]
assert abs(prefactor * integral / p0 - 1) < 1e-3

# Test: equilibrium by minimising a free energy built by counting states.
sites = 1e8
a = binding / kT


def log_choose(n, k):
    return gammaln(n+1) - gammaln(k+1) - gammaln(n-k+1)


def bulk_minimum(total_holes):
    """Return free holes and free energy/kT of a bulk sample."""
    def free_energy(log_free):
        free = np.exp(log_free)
        bound = total_holes - free
        return (-a*bound - log_choose(sites, bound)
                - bound*np.log(degeneracy)
                - free*np.log(sites*Nv/acceptors) + gammaln(free+1))
    found = minimize_scalar(free_energy, bounds=(np.log(1e3), np.log(1e7)),
                            method="bounded", options={"xatol": 1e-7})
    return np.exp(found.x), found.fun


counted_free = bulk_minimum(sites)[0]
assert abs(counted_free / sites / f0 - 1) < 1e-3
change = 100.0
hole_potential = (bulk_minimum(sites + change)[1]
                  - bulk_minimum(sites - change)[1]) / (2 * change)
assert abs(hole_potential + fermi_above_valence / kT) < 1e-3


def counted_ionisation(u):
    """Acceptors at potential u exchange holes with the bulk sample."""
    def free_energy(m):
        bound = sites - m
        return (m*hole_potential + bound*(u - a) - log_choose(sites, m)
                - bound*np.log(degeneracy))
    found = minimize_scalar(free_energy, bounds=(1, sites-1),
                            method="bounded", options={"xatol": 0.1})
    return found.x / sites


for test_psi in (0.005, 0.020, 0.040):
    u = test_psi / kT
    counted = counted_ionisation(u)
    assert abs(counted / ionised(u) - 1) < 3e-3
    assert abs((1-counted) / (1-ionised(u)) - 1) < 3e-3


def integrate_poisson(hole_fraction, donor_fraction=0.0):
    """Integrate the second-order equation from bulk to surface."""
    start = hole_fraction + donor_fraction

    def equation(x, y):
        return [y[1], ionised(y[0], start) - donor_fraction
                - hole_fraction*np.exp(-y[0])]

    def at_surface(x, y):
        return y[0] - us
    at_surface.terminal = True
    u_start = 1e-3
    slope = u_start * np.sqrt(start*(1-start) + hole_fraction)
    out = solve_ivp(equation, (0, 1e5), [u_start, slope], method="DOP853",
                    rtol=1e-10, atol=1e-13, events=at_surface,
                    dense_output=True)
    assert out.status == 1
    return out


def depth(out, u):
    """Distance from the surface, in units of L_D, to potential u."""
    end = out.t[-1]
    return end - brentq(lambda x: out.sol(x)[0] - u, 0, end)


profile = integrate_poisson(f0)

# Test: first integral and the shifted square-root law for the width.
for u in (1.0, 5.0, np.log(1/f0), 20.0, 0.5*us):
    x = profile.t[-1] - depth(profile, u)
    assert abs(profile.sol(x)[1] / slope_formula(u) - 1) < 1e-5
width_scaled = profile.y[1, -1]
psi_shift = kT * (np.log(1/f0) + f0)
width = np.sqrt(2 * eps * (surface_psi-psi_shift) / (q*acceptors))
assert abs(width_scaled * debye / width - 1) < 1e-5

# Test: two-sided bounds on the depth having at least a given ionisation.
depths = {}
bounds = {}
for level in (0.5, 0.9):
    u_level = np.log((1/f0 - 1) * level / (1-level))
    depths[level] = depth(profile, u_level)
    lower = width_scaled - slope_formula(u_level)
    upper = lower + np.log(1/level) / slope_formula(u_level)
    assert lower < depths[level] < upper + 1e-3
    simple = 1 - np.sqrt(np.log(1/(1-level)) / (us-np.log(1/f0)))
    assert abs(simple - lower/width_scaled) < 1e-3
    bounds[level] = simple
positions = np.linspace(profile.t[-1]-width_scaled, profile.t[-1], 20001)
occupancies = ionised(profile.sol(positions)[0])
mean_ionised = np.mean((occupancies[1:] + occupancies[:-1]) / 2)
assert f0 < 1e-3 and mean_ionised > 0.9

# Test: closed form for the hole-poor, weakly ionised tail.
tail_length = debye / np.sqrt(2*f0)
u1, u2 = np.log(2), 3.0
tail_numeric = (depth(profile, u1) - depth(profile, u2)) * debye
tail_formula = tail_length * np.log(np.tanh(u2/4) / np.tanh(u1/4))
assert abs(tail_numeric / tail_formula - 1) < 0.01
hole_edge = depth(profile, np.log(2)) * debye

# Test: Coulomb-barrier lowering from the actual barrier maximum.
u_half = np.log(1/f0 - 1)
field_surface = q * acceptors * width / eps
field_half = slope_formula(u_half) * kT / debye


def lowering(field):
    return np.sqrt(q * field / (np.pi * eps))


coulomb_nm = q / (4*np.pi*eps) * 1e7
for field in (field_surface, field_half):
    barrier = minimize_scalar(
        lambda r: coulomb_nm/r + field*1e-7*r, bounds=(0.1, 500),
        method="bounded", options={"xatol": 1e-8})
    assert abs(barrier.fun / lowering(field) - 1) < 1e-6
assert lowering(field_half) < binding

# Sizes of effects outside the main model.
donors = 1e14
p_comp = bulk_holes(donors=donors)
comp = integrate_poisson(p_comp/acceptors, donors/acceptors)
f_comp = (p_comp + donors) / acceptors
comp_half = depth(comp, np.log(1/f_comp - 1)) * debye
comp_edge = depth(comp, np.log(2)) * debye
cross_section = 1e-13


def emission_time(temp):
    speed = 100 * np.sqrt(8*const.k*temp
                          / (np.pi*hole_mass*const.m_e))
    return 1 / (cross_section * speed * mass_action(hole_mass, temp))


gap = 1.17
electron_mass = 1.06
log_electrons = (np.log10(band_density(electron_mass, temperature))
                 - (gap-fermi_above_valence-surface_psi)/kT/np.log(10))
assert log_electrons < 0
charge = q * acceptors * width
oxide_field = charge / (3.9*const.epsilon_0/100)
spacing = acceptors**(-1/3)
neighbour_radius = (3/(4*np.pi*acceptors))**(1/3)
disorder = q / (4*np.pi*eps*neighbour_radius)
naive_width = np.sqrt(2*eps*surface_psi/(q*acceptors))

print(f"T = {temperature:.0f} K; kT = {kT*1e3:.3f} meV")
print(f"N_A = {acceptors:.1e} cm^-3; binding = {binding*1e3:.0f} meV")
print(f"hole mass = {hole_mass} m_e; eps_r = {eps_r}; g = {degeneracy}")
print(f"surface potential = {surface_psi:.2f} V; u_s = {us:.1f}")
print(f"N_v = {Nv:.3e} cm^-3")
print(f"mass-action density = {mass_action(hole_mass,temperature):.3e} cm^-3")
print(f"bulk holes p0 = {p0:.3e} cm^-3; f0 = {f0:.3e}")
print(f"counted bulk ionised fraction = {counted_free/sites:.3e}")
print(f"bulk E_F-E_v = {fermi_above_valence*1e3:.2f} meV")
print(f"bulk E_A-E_F = {level_above_fermi*1e3:.2f} meV")
print(f"kT ln 4 = {kT*np.log(4)*1e3:.2f} meV")
print(f"half-ionisation potential = {u_half*kT*1e3:.2f} mV")
print(f"voltage shift psi_f = {psi_shift*1e3:.2f} mV")
print("psi (mV) | E_A-E_F (meV) | ionised fraction | depth (nm)")
for psi_mv in (2, 5, 10, 15, 20, 25, 30, 40, 100, 400):
    u = psi_mv * 1e-3 / kT
    print(f"{psi_mv:4d} | {level_above_fermi*1e3-psi_mv:8.2f} | "
          f"{ionised(u):.5f} | {depth(profile,u)*debye*1e7:.1f}")
print(f"L_D = {debye*1e7:.2f} nm")
print(f"charge-equivalent width W = {width*1e7:.1f} nm")
print(f"width without freeze-out shift = {naive_width*1e7:.1f} nm")
print(f"depletion charge magnitude = {charge*1e6:.4f} uC/cm2")
for level in (0.5, 0.9):
    print(f"depth with f >= {level}: {depths[level]*debye*1e7:.1f} nm; "
          f"share of W = {depths[level]/width_scaled:.3f}")
    print(f"  lower bound on this share = {bounds[level]:.3f}")
print(f"mean ionised fraction within W = {mean_ionised:.3f}")
print(f"charge share beyond f=1/2 = {slope_formula(u_half)/width_scaled:.3f}")
print(f"voltage share beyond f=1/2 = {u_half/us:.3f}")
print(f"tail length lambda = {tail_length*1e7:.1f} nm")
print(f"depth where p = p0/2: {hole_edge*1e7:.1f} nm")
print(f"f>=1/2 share of that depth = {depths[0.5]*debye/hole_edge:.3f}")
print(f"compensated case N_D = {donors:.1e} cm^-3; f0 = {f_comp:.4f}")
print(f"  f=1/2 depth = {comp_half*1e7:.1f} nm")
print(f"  p=p0/2 depth = {comp_edge*1e7:.1f} nm")
print(f"field at surface = {field_surface*1e-6:.4f} MV/cm")
print(f"field at f=1/2 = {field_half*1e-6:.5f} MV/cm")
print(f"barrier lowering at surface = {lowering(field_surface)*1e3:.1f} meV")
print(f"barrier lowering at f=1/2 = {lowering(field_half)*1e3:.1f} meV")
print(f"assumed capture cross section = {cross_section:.1e} cm2")
print(f"zero-field emission time, 30 K = {emission_time(30):.2e} s")
print(f"zero-field emission time, 10 K = {emission_time(10):.2e} s")
print(f"mean acceptor spacing = {spacing*1e7:.1f} nm")
print(f"neighbour Coulomb energy = {disorder*1e3:.2f} meV")
print(f"log10(surface electrons / cm^-3) = {log_electrons:.1f}")
print(f"oxide = {oxide_nm:.0f} nm; field = {oxide_field*1e-6:.3f} MV/cm")
print(f"oxide voltage = {oxide_field*oxide_nm*1e-7:.3f} V")
print(f"f0 for hole mass 0.8 m_e = {bulk_holes(0.8)/acceptors:.3e}")
print(f"W for eps_r 11.4 = {width*np.sqrt(11.4/eps_r)*1e7:.1f} nm")
print("done: every assertion held")
```

It prints:

```
T = 30 K; kT = 2.585 meV
N_A = 1.0e+16 cm^-3; binding = 45 meV
hole mass = 0.6 m_e; eps_r = 11.7; g = 4
surface potential = 0.80 V; u_s = 309.5
N_v = 3.688e+17 cm^-3
mass-action density = 2.541e+09 cm^-3
bulk holes p0 = 5.040e+12 cm^-3; f0 = 5.040e-04
counted bulk ionised fraction = 5.040e-04
bulk E_F-E_v = 28.96 meV
bulk E_A-E_F = 16.04 meV
kT ln 4 = 3.58 meV
half-ionisation potential = 19.63 mV
voltage shift psi_f = 19.63 mV
psi (mV) | E_A-E_F (meV) | ionised fraction | depth (nm)
   2 |    14.04 | 0.00109 | 968.0
   5 |    11.04 | 0.00348 | 619.8
  10 |     6.04 | 0.02356 | 411.9
  15 |     1.04 | 0.14305 | 337.0
  20 |    -3.96 | 0.53591 | 306.5
  25 |    -8.96 | 0.88875 | 291.2
  30 |   -13.96 | 0.98223 | 281.0
  40 |   -23.96 | 0.99962 | 266.3
 100 |   -83.96 | 1.00000 | 215.7
 400 |  -383.96 | 1.00000 | 95.9
L_D = 12.93 nm
charge-equivalent width W = 317.7 nm
width without freeze-out shift = 321.6 nm
depletion charge magnitude = 0.0509 uC/cm2
depth with f >= 0.5: 308.1 nm; share of W = 0.970
  lower bound on this share = 0.952
depth with f >= 0.9: 290.5 nm; share of W = 0.914
  lower bound on this share = 0.913
mean ionised fraction within W = 0.964
charge share beyond f=1/2 = 0.048
voltage share beyond f=1/2 = 0.025
tail length lambda = 407.2 nm
depth where p = p0/2: 1011.8 nm
f>=1/2 share of that depth = 0.304
compensated case N_D = 1.0e+14 cm^-3; f0 = 0.0100
  f=1/2 depth = 311.9 nm
  p=p0/2 depth = 481.5 nm
field at surface = 0.0491 MV/cm
field at f=1/2 = 0.00235 MV/cm
barrier lowering at surface = 49.2 meV
barrier lowering at f=1/2 = 10.8 meV
assumed capture cross section = 1.0e-13 cm2
zero-field emission time, 30 K = 8.96e-04 s
zero-field emission time, 10 K = 1.06e+13 s
mean acceptor spacing = 46.4 nm
neighbour Coulomb energy = 4.27 meV
log10(surface electrons / cm^-3) = -39.4
oxide = 10 nm; field = 0.147 MV/cm
oxide voltage = 0.147 V
f0 for hole mass 0.8 m_e = 6.253e-04
W for eps_r 11.4 = 313.6 nm
done: every assertion held
```
